# Why differential, not average, adsorption energy sets surface saturation

**Q.** I have calculated total adsorption energies for a surface cell: −1.5 eV with one NH₃ molecule and −2.0 eV with two. With two on the cell, each is bound by 1.0 eV on average. Can I say that the cell fills with two molecules once the chemical potential of the gas exceeds −1.0 eV?

**A.** No. At that chemical potential the stable cell holds one molecule. To see why, write down the quantity that the cell minimises.

Let \(E_N\) be the energy of the cell with \(N\) molecules, minus the energies of the bare cell and of \(N\) free molecules at rest. Thus \(E_0=0\), \(E_1=-1.5\) eV and \(E_2=-2.0\) eV, and two is the most the cell can hold. The gas chemical potential \(\mu\) must be counted from the same zero, a free molecule at rest.

Move \(N\) molecules from the gas to the cell. The surface part gains the energy \(E_N\). The gas loses the free energy \(N\mu\), since it is so large that \(\mu\) does not change. The total change is

\[
\Omega_N=E_N-N\mu .
\]

For now I leave out the thermal free energy of the adsorbed molecules; that of the gas is contained in \(\mu\). The stable filling is the one with the lowest \(\Omega_N\). At \(\mu=-1.0\) eV,

\[
\Omega_0=0,\qquad \Omega_1=-1.5+1.0=-0.5\ \text{eV},\qquad \Omega_2=-2.0+2.0=0 .
\]

The full cell has only drawn level with the bare cell. The cell with one molecule lies 0.5 eV below both.

**Q.** Then where does the second molecule go on?

**A.** Compare neighbouring fillings:

\[
\Omega_N-\Omega_{N-1}=E_N-N\mu-E_{N-1}+(N-1)\mu=d_N-\mu,\qquad d_N\equiv E_N-E_{N-1}.
\]

The \(N\)th molecule lowers \(\Omega\) if \(\mu>d_N\). This \(d_N\) is the differential adsorption energy. Here

\[
d_1=-1.5\ \text{eV},\qquad d_2=-2.0-(-1.5)=-0.5\ \text{eV}.
\]

Below −1.5 eV both steps cost free energy and the cell is bare. Between −1.5 and −0.5 eV the first step pays and the second does not, so the cell holds one molecule. Above −0.5 eV both pay and it holds two. Direct minimisation of \(\Omega_N\) over a fine scan of \(\mu\) gives jumps at −1.500 and −0.500 eV.

The average answers a different question. Since \(E_2=d_1+d_2\),

\[
\frac{E_2}{2}=\frac{d_1+d_2}{2},
\]

and \(\Omega_2<\Omega_0\) when \(\mu>E_2/2\). That compares a full cell with a bare one and leaves out the cell with one molecule. The strong binding of the first molecule is credited in part to the second, although the first would be there anyway.

If your table lists energies per molecule, \(a_N=E_N/N\), you can recover the differential energy from

\[
d_N=Na_N-(N-1)a_{N-1}=a_N+(N-1)(a_N-a_{N-1}).
\]

For \(N=2\) this is \(-1.0+(-1.0+1.5)=-0.5\) eV. If all molecules are equivalent and share the binding equally, the last term is the loss of binding that the newcomer inflicts on those already there. On unequal sites it can appear without any interaction, simply because the newcomer takes a weaker site.

**Q.** Is the average never the right threshold?

**A.** It is when the molecules attract each other strongly enough that \(d_2<d_1\). Take \(E_1=-0.5\) eV and keep \(E_2=-2.0\) eV. Then \(d_1=-0.5\) eV and \(d_2=-1.5\) eV. For one molecule to be stable we would need \(\mu>d_1\), so that it does not leave, and \(\mu<d_2\), so that no second one joins it. No \(\mu\) satisfies both. The only competitors left are the bare and the full cell, and the filling jumps from 0 to 2 at \(E_2/2=-1.0\) eV. The scan finds this single jump too.

The same distinction appears on a surface of many independent cells with one molecule per cell on average. The molecules can spread out, at energy \(E_1\) per cell, or gather as pairs in half of the cells, at \(E_2/2\) per cell. The difference is

\[
\frac{E_2}{2}-E_1=\frac{d_1+d_2}{2}-d_1=\frac{d_2-d_1}{2}.
\]

For your energies it is +0.5 eV per cell, so they spread out. In the attractive case it is −0.5 eV, so they pair. Enumerating all arrangements of six molecules on six cells confirms both outcomes. The differential energies are thus the successive thresholds when they increase with filling.

**Q.** My surface is at 300 K. Does temperature smear this out?

**A.** It turns each jump into a smooth step and shifts it a little. Suppose that the cell has two equivalent sites and that cells are independent. One molecule can then sit in two ways, two identical molecules in one way. With

\[
x=e^{-(E_1-\mu)/kT},\qquad y=e^{-(E_2-2\mu)/kT},
\]

the grand partition function of a cell is \(\Xi=1+2x+y\), and the mean filling is

\[
\langle N\rangle=\frac{1\cdot 2x+2\cdot y}{1+2x+y}.
\]

Take the middle of the second step, \(\langle N\rangle=3/2\). Multiplying out gives \(2x+2y=\tfrac32+3x+\tfrac32y\), hence \(y=2x+3\). In this region \(x\) is enormous, because \(\mu\) lies about 1 eV above \(d_1\), so the 3 can be dropped. Since \(y/x=e^{(\mu-d_2)/kT}\),

\[
\mu_{3/2}=d_2+kT\ln2 .
\]

For the first step, \(\langle N\rangle=1/2\) gives \(2x+2y=\tfrac12+x+\tfrac12y\), or \(x=\tfrac12-\tfrac32y\). Here \(y\) is negligible, and

\[
\mu_{1/2}=d_1-kT\ln2 .
\]

Both shifts favour the cell with one molecule, which has two arrangements. At 300 K, \(kT=0.02585\) eV and \(kT\ln2=0.018\) eV, so the midpoints are at −1.518 and −0.482 eV. A count of the arrangements of a fixed number of molecules on 2000 cells also gives −0.4821 eV for filling 1.5.

Now ask where the mean filling is 1. The condition \(2x+2y=1+2x+y\) reduces to \(y=1\), that is \(\mu=E_2/2\). In this model the average energy marks the centre of the one-molecule plateau.

**Q.** I set pressure and temperature, not chemical potential. What is \(\mu\) for NH₃ at 300 K and 1 Torr?

**A.** Treat the gas as ideal, the molecules as rigid rotors, and the internal vibrations as unchanged on adsorption, so that they cancel. For \(n\) identical molecules in a volume \(V\), the partition function is \(q^n/n!\). Adding one molecule multiplies it by \(q/(n+1)\approx q/n\), so \(\mu=-kT\ln(q/n)\).

The translational part of \(q\) is the phase-space integral

\[
\frac{V}{h^3}\int e^{-P^2/2mkT}\,d^3P=\frac{V(2\pi mkT)^{3/2}}{h^3}=\frac{V}{\lambda^3},\qquad \lambda=\frac{h}{\sqrt{2\pi mkT}} .
\]

With \(q=Vq_{\rm rot}/\lambda^3\) and \(n/V=p/kT\),

\[
\mu=kT\ln\frac{p\lambda^3}{kT\,q_{\rm rot}} .
\]

For the rotation, NH₃ is a symmetric top with levels \(BJ(J+1)+(C-B)K^2\), where \(J\ge|K|\), each with \(2J+1\) orientations in space. When \(kT\) is much larger than \(B\) and \(C\), the sum over \(J\) becomes an integral:

\[
\int_{|K|}^{\infty}(2J+1)e^{-BJ(J+1)/kT}dJ=\frac{kT}{B}e^{-B|K|(|K|+1)/kT}\approx\frac{kT}{B}e^{-BK^2/kT}.
\]

The terms in \(BK^2\) cancel against the level formula. What remains is \(\sum_K e^{-CK^2/kT}\approx\sqrt{\pi kT/C}\).

Not every rotational state may be combined with every spin state of the three protons. A turn by 120° about the axis permutes them cyclically. This is an even permutation, so the full state must be unchanged. Of the 8 spin states, a cyclic permutation leaves two in place (all up, all down), so its trace is 2. Projecting on unchanged states leaves

\[
\frac{8+2\cdot2\cos(2\pi K/3)}{3}
\]

spin states: 4 if \(K\) is divisible by 3, otherwise 2. Odd permutations relate the molecule to its inverted image. I neglect the splitting between these two forms and count one of them. An adsorbed molecule held in one orientation keeps all 8 spin states, so I divide by 8. The weights are 1/2, 1/4 and 1/4, with mean 1/3. Therefore

\[
q_{\rm rot}=\frac{\sqrt{\pi}\,(kT)^{3/2}}{3B\sqrt C}.
\]

A rough geometry, with a bond of 0.101 nm and an H–N–H angle of 107°, gives \(B=1.244\) meV and \(C=0.786\) meV. Then \(q_{\rm rot}=70.4\); the sum over levels gives 71.1. With \(\lambda=0.0244\) nm and \(p=1\) Torr, the argument of the logarithm is \(6.66\times10^{-12}\), and

\[
\mu=0.02585\ \text{eV}\times(-25.73)=-0.665\ \text{eV}.
\]

Summing the levels of a box and of the rotor gives the same value within 0.001 eV.

**Q.** So my gas is above the average energy but below the differential one. What coverage should I expect?

**A.** One molecule per cell. From \(\Xi\), the ratio of cells with two molecules to cells with one is

\[
\frac{P_2}{P_1}=\frac{y}{2x}=\tfrac12e^{(\mu-d_2)/kT}=\tfrac12e^{-0.165/0.02585}\approx8\times10^{-4}.
\]

The mean filling is 1.0008. The average criterion would have predicted 2.

In terms of pressure the error is far larger. At fixed temperature \(\mu\) changes by \(kT\ln(p/p')\), so filling 1.5 requires

\[
p_{3/2}=1\ \text{Torr}\times e^{(-0.482+0.665)/0.02585}\approx1.2\times10^{3}\ \text{Torr},
\]

or about 160 kPa. The average criterion puts the threshold where \(\mu=-1.0\) eV, at \(2.4\times10^{-6}\) Torr. The ratio is

\[
2\,e^{(d_2-E_2/2)/kT}=2\times2.5\times10^{8}=5\times10^{8},
\]

where the 2 comes from the site counting.

You can also hold the pressure at 1 Torr and vary the temperature. Cooling raises \(\mu\), and filling 1.5 is reached at 229 K. Heating lowers it, and filling 0.5 is reached at 623 K. Between these temperatures the cell holds about one molecule. The average criterion would put the boundary of the two-molecule state at 427 K, in the middle of this range.

**Q.** Those are equilibrium statements. I dose for a millisecond and then purge for a second. Does equilibrium matter?

**A.** For the dose it does, if arriving molecules stick readily. The number striking unit area per unit time is the density times the mean inward velocity:

\[
\frac{p}{kT}\int_0^\infty v\sqrt{\frac{m}{2\pi kT}}\,e^{-mv^2/2kT}dv=\frac{p}{kT}\sqrt{\frac{kT}{2\pi m}}=\frac{p}{\sqrt{2\pi mkT}} .
\]

Take a square cell of side 0.5 nm, give each site half of its area, and let every molecule that meets an empty site stick. The arrival rate per site is then \(r=6.1\times10^5\ \text{s}^{-1}\).

Detailed balance fixes the departures. For the second molecule \(P_1r=P_2k_{2\to1}\), and for the last one \(P_0\,2r=P_1k_{1\to0}\), since a bare cell offers two sites. With \(P_2/P_1\) from above and \(P_1/P_0=2x=2e^{(\mu-d_1)/kT}\),

\[
k_{2\to1}=2r\,e^{(d_2-\mu)/kT},\qquad k_{1\to0}=r\,e^{(d_1-\mu)/kT}.
\]

Pressure cancels, because \(r\) and \(e^{\mu/kT}\) are both proportional to \(p\). These are therefore also the loss rates during a purge. A full cell loses a molecule after \(1.4\times10^{-9}\) s on average. The remaining one stays for \(1.7\times10^{8}\) s, about five years. These times correspond to a prefactor \(r\,e^{-\mu/kT}\approx10^{17}\ \text{s}^{-1}\) per molecule, some \(10^4\) times \(kT/h\), because the model gives the adsorbed molecule no entropy beyond the site count. An adsorbate with more freedom would have a smaller prefactor and stay longer.

Integrating the rate equations for a 1 ms dose gives filling 1.0008 from a bare start and from a full start alike. A full cell purged for 1 s with no NH₃ arriving ends at 1.0000. Thus even a dose at a pressure high enough to fill both sites leaves one molecule after the purge. With no NH₃ at all in the chamber the stable surface would be bare, and the remnant survives only because \(d_1\) is so deep that it leaves very slowly. In a real chamber, a residue of NH₃ well above \(5\times10^{-15}\) Torr, the pressure for filling 0.5 at 300 K, already keeps one molecule stable. Both lifetimes scale inversely with the sticking probability, which I have set to one and independent of filling. The dose needs fairly ready sticking too: with a probability of \(10^{-3}\), a bare surface would reach only filling 0.7 in 1 ms.

**Q.** You left out the vibrations of the adsorbed molecules and the repulsion between cells. Could they overturn the answer?

**A.** Not at the sizes I estimate for them, as long as all adsorbed molecules have similar modes; the margin is not large. A molecule that adsorbs exchanges free translation and rotation for six vibrations against the surface. For one mode of quantum \(\varepsilon\) the level sum is geometric:

\[
\sum_{n=0}^{\infty}e^{-(n+1/2)\varepsilon/kT}=\frac{1}{2\sinh(\varepsilon/2kT)},\qquad F=kT\ln\!\left[2\sinh\frac{\varepsilon}{2kT}\right].
\]

I choose round wavenumbers: three modes at 100, one at 400 and two at 500 cm⁻¹. Their free energies add up to +0.02 eV at 300 K. If every molecule has the same modes, both thresholds rise by this amount, and both lifetimes given above become shorter by a factor of about 2, which does not change the outcome of the purge. The sum is small because the three soft modes contribute −0.06 eV and the three stiff ones +0.08 eV. This balance holds near 300 K only. At 623 K the same modes give about −0.2 eV, which raises the temperature for filling 0.5 by roughly 100 K and so widens the range in which the cell holds one molecule.

For the repulsion, let upright dipoles \(D\) sit on a square lattice of side \(a\), one per cell. Each feels the energy

\[
V=\frac{D^2}{4\pi\varepsilon_0a^3}\,S,\qquad S=\sum_{\text{lattice}}\left(\frac{a}{r}\right)^3=9.03 .
\]

With 1.5 D, roughly the dipole of a free molecule, \(V=0.10\) eV. If a fraction \(\theta\) of the cells has its second molecule, placed at random, the mean-field energy per cell is \(e\theta+\tfrac12V\theta^2\), where the half avoids counting pairs twice. Its derivative, \(e+V\theta\), is the differential energy at that coverage. A calculation with periodic cells fills all of them together and gives \(d_2=e+V/2\). The threshold therefore spreads from \(d_2-V/2\) to \(d_2+V/2\), that is from −0.55 to −0.45 eV.

The lowest threshold, with vibrations included, is \(-0.50+0.02-0.05=-0.53\) eV. The gas at −0.665 eV is still 0.14 eV below it. This margin rests on equal modes for all molecules. Those in the full cell are bound more weakly and may have softer modes. If the wavenumbers of both are 30 % lower, the lowest threshold falls to about −0.66 eV, nearly level with the gas, and roughly one cell in six takes a second molecule. If only the second molecule is softer, its wavenumbers must fall to a little under half to use up the margin. Image dipoles and charge transfer to the surface are not included and could enlarge \(V\). This has a limit: a dipole twice as large would make \(V\) four times as large and lower the first of these thresholds to about −0.68 eV, just below the gas, so that some cells would take a second molecule.

Gas non-ideality matters less. The volume per mole is \(RT/p+B_2\), so a second virial coefficient \(B_2\) adds \(B_2p\) to the molar chemical potential. With a rough −300 cm³/mol, this is −0.5 meV per molecule at the pressure for filling 1.5.

**Q.** How close is this to a real deposition process?

**A.** NH₃ near room temperature and at pressures of the order of a Torr is a realistic setting: ammonia serves as a base that assists the growth of SiO₂ there. The energies are your model values, not those of a named surface. A binding of 1.5 eV is far stronger than an ordinary hydrogen bond of NH₃ to a silanol group (Si–OH), which is a few tenths of an electronvolt; it would need a much more reactive site, for example a strongly electron-accepting one. Real surfaces also break the assumption of intact, reversible adsorption on identical cells. NH₃ can dissociate or react, and the saturation coverage may then be set by the supply of reactive groups or by crowding. Where adsorption does stay molecular, a spread of site energies has a strong effect: each 0.1 eV in \(d_2\) changes the pressure for the second molecule by a factor of 48 at 300 K. A site that binds it 0.1 eV more strongly would reach filling 1.5 near 25 Torr instead of 1200 Torr. An error of that size in a calculated energy has the same effect, so the threshold pressure is uncertain by one or two powers of ten. The factor of \(5\times10^8\) between the two criteria is well outside that uncertainty. The full list of values is in the numerical output below.

## Computed values

```
Total energies E_1, E_2: -1.50, -2.00 eV
Differential energies d_1, d_2: -1.50, -0.50 eV
Average energy E_2/2: -1.00 eV
Scanned jumps in mu: -1.500, -0.500 eV
Omega_0,1,2 at mu = average: 0.00, -0.50, 0.00 eV
Attractive case E_1, E_2: -0.50, -2.00 eV
Attractive case, jump 0 to 2 at mu: -1.000 eV
Best six cells, repulsive: (1, 1, 1, 1, 1, 1)
Best six cells, attractive: (0, 0, 0, 2, 2, 2)
Temperature: 300 K; kT: 0.02585 eV
Pressure: 1.0 Torr
mu at filling 0.5 and 1.5: -1.5179, -0.4821 eV
mu at filling 1.5, 2000 cells: -0.4821 eV
Mean filling at mu = average: 1.000000
NH3 bond, angle: 0.101 nm, 107 deg
Rotor constants B, C: 1.244, 0.786 meV
Thermal wavelength: 0.02442 nm
Rotor q, formula and levels: 70.394, 71.081
Shift of mu, J cutoff 40 to 60: 0.0e+00 eV
Gas mu, formula and levels: -0.6653, -0.6655 eV
Probabilities of filling 0, 1, 2: 4.74e-15, 9.99e-01, 8.35e-04
Mean filling at this T and p: 1.00084
Pressure for filling 0.5: 4.75e-15 Torr
Pressure for filling 1.5: 1.2e+03 Torr
Pressure where mu = average: 2.38e-06 Torr
Factor exp[(d_2 - average)/kT]: 2.51e+08
T at 1 Torr, mu = d_2, average, d_1: 234, 427, 609 K
T at 1 Torr, filling 1.5, 0.5: 229, 623 K
Cell side: 0.50 nm
Arrival rate per site: 6.14e+05 1/s
Time to first loss from full cell: 1.36e-09 s
Lifetime of last molecule: 1.71e+08 s
Dose time: 1.0 ms; purge time: 1.0 s
Filling after dose, from bare, full: 1.00084, 1.00084
Filling after purge, from full: 1.00000
Adsorbate mode wavenumbers: 100, 100, 100, 400, 500, 500 1/cm
Vibrational shift of thresholds: 0.0215 eV
Rough dipole: 1.5 D
Lattice sum: 9.034; cutoff shift: 3.9e-06
Dipole repulsion V: 0.1015 eV; V/2: 0.0507 eV
d_2 + vibrations - V/2: -0.5292 eV
Rough second virial coefficient: -300 cm3/mol
Virial shift of mu at filling 1.5: -0.50 meV
Pressure factor for 0.1 eV error: 47.9
```
